# Edge displacement kinetics of a finite drift strip

## Premises and conventions

An aluminium strip lies on a TiN layer that carries the current up to the strip and away from it. The axis $x$ points along the electron flow, from the cathode end of the strip to its anode end. The aluminium occupies $s(t)<x<a$, and its length is $L(t)=a-s(t)$. The anode end $a$ is fixed, while the cathode edge $s$ may move. The premises are as follows.

1. The current density in the aluminium has the uniform, constant magnitude $j$ right up to both ends. The temperature $T$, the resistivity $\rho$ and the atomic diffusivity $D$ are uniform and constant.
2. The electron wind pushes each atom toward the anode with the force $F=Z^*e\rho j$. Here $e>0$ is the elementary charge and $Z^*>0$ is the magnitude of the effective charge number.
3. The strip is held below, above and at its sides by surroundings treated as rigid. Its cross-section is constant, and no atoms pass through the TiN or the side walls.
4. The stress $\sigma$ is hydrostatic and counted positive in tension. An atom of volume $\Omega$ has the chemical potential $\mu=\mu_0-\Omega\sigma$.
5. The cathode edge borders on an empty cavity. With surface energy left out, $\sigma(s)=0$.
6. At the anode, atoms are extruded as soon as the compression reaches a threshold $\sigma_c>0$. While extrusion goes on, $\sigma(a)=-\sigma_c$. Extruded atoms do not return.
7. The threshold is small compared with the bulk modulus, $\sigma_c\ll B$, and terms of relative order $\sigma_c/B$ are dropped.
8. At $t=0$ the stress profile has already settled to its quasi-steady form, and $L_0=L(0)$ is the length at that instant.

## Flux and stress

The total force on an atom along $x$ is the wind force plus $-\partial\mu/\partial x=\Omega\,\partial\sigma/\partial x$. By the Nernst–Einstein relation, the drift velocity is $D/kT$ times this force. With the atomic concentration $1/\Omega$ in the prefactor, the flux is

$$J=\frac{D}{\Omega kT}\left(F+\Omega\frac{\partial\sigma}{\partial x}\right). \tag{1}$$

A second relation links stress to atomic content. Let $C$ be the number of atoms per fixed volume. These atoms would occupy the volume fraction $\Omega C$ if free of stress, so confinement imposes the volume strain $1/(\Omega C)-1$. Multiplying by $B$ gives the stress, and to first order

$$C=\frac1\Omega\left(1-\frac{\sigma}{B}\right). \tag{2}$$

Conservation of atoms, $\partial C/\partial t=-\partial J/\partial x$, then becomes

$$\frac{\partial\sigma}{\partial t}=B\Omega\frac{\partial J}{\partial x}
=\kappa\frac{\partial^2\sigma}{\partial x^2},\qquad \kappa=\frac{DB\Omega}{kT}. \tag{3}$$

The wind force drops out of the last expression because it is uniform. It still enters the flux, and hence the motion of the edge.

## The quasi-steady profile

In the quasi-steady state the left side of (3) is set to zero at each instant. The stress is then linear in $x$, and the two end conditions fix it:

$$\sigma_q(x)=-\sigma_c\,\frac{x-s}{L}. \tag{4}$$

Its gradient is $-\sigma_c/L$. Compression grows toward the anode and drives atoms back toward the cathode. Insertion in (1) gives the uniform flux

$$J=\frac{D}{\Omega kT}\left(F-\frac{\Omega\sigma_c}{L}\right). \tag{5}$$

Two checks show what the quasi-steady premise requires.

**Slow motion of the edge.** As $s$ advances with velocity $v=\dot s$, the profile (4) changes at fixed $x$. Since $L=a-s$,

$$\frac{\partial\sigma_q}{\partial t}=v\,\sigma_c\frac{a-x}{L^2}.$$

By (3), this change demands a difference between the fluxes at the two ends:

$$J(a)-J(s)=\frac{1}{B\Omega}\int_s^a v\,\sigma_c\frac{a-x}{L^2}\,dx
=\frac{\sigma_c}{2B}\,\frac{v}{\Omega}. \tag{6}$$

The next section shows that $J(s)=v/\Omega$. The relative flux difference is therefore $\sigma_c/2B$, whatever the length of the strip. Premise 7 allows it to be dropped.

**Decay of an initial deviation.** Hold $L$ fixed and let $w=\sigma-\sigma_q$, with both end stresses at their prescribed values. Then $w$ obeys the diffusion equation in (3) and vanishes at both ends. It is a sum of modes $\sin[n\pi(x-s)/L]\exp(-n^2\pi^2\kappa t/L^2)$ with $n=1,2,\dots$. The slowest mode has the decay time

$$\tau=\frac{L^2}{\pi^2\kappa}. \tag{7}$$

A run-in of several $\tau$, counted from the moment the anode stress has reached its threshold, prepares the state required by premise 8.

## The equation of motion

The number of atoms in the strip per unit cross-section is $N=\int_s^a C\,dx$. Differentiating the integral with its moving lower limit, and using conservation inside the strip, gives

$$\frac{dN}{dt}=-C(s)\,\dot s-J(a)+J(s).$$

Atoms leave the strip only by extrusion at the anode, so $dN/dt=-J(a)$. It follows that $C(s)\,\dot s=J(s)$. Because $\sigma(s)=0$, equation (2) gives $C(s)=1/\Omega$, and therefore $\dot s=\Omega J(s)$.

With $dL/dt=-\dot s$ and the flux (5),

$$\boxed{\;\frac{dL}{dt}=-v_0\left(1-\frac{L_c}{L}\right),\qquad
v_0=\frac{DZ^*e\rho j}{kT},\qquad L_c=\frac{\Omega\sigma_c}{Z^*e\rho j}\;} \tag{8}$$

The velocity $v_0$ is that of an edge without back stress. The critical length can also be written

$$L_c=\frac{(jL)_c}{j},\qquad (jL)_c=\frac{\Omega\sigma_c}{Z^*e\rho}, \tag{9}$$

where the critical product $(jL)_c$ does not depend on $j$ under the stated premises.

Equation (8) holds for $L>L_c$. For $L<L_c$ it would give a flux from the anode into the strip, which premise 6 excludes. For $L\le L_c$ the steady state is one of zero flux. Equation (1) gives $\partial\sigma/\partial x=-F/\Omega$, so the anode compression is $FL/\Omega\le\sigma_c$. The edge is at rest.

## Integration

For $L_0>L_c$ the variables separate:

$$v_0\,dt=-\frac{L}{L-L_c}\,dL=-\left(1+\frac{L_c}{L-L_c}\right)dL.$$

Integration from $L_0$ at $t=0$ to $L$ at time $t$ yields

$$\boxed{\;v_0t=L_0-L+L_c\ln\frac{L_0-L_c}{L-L_c}\;} \tag{10}$$

The first part is the time that free drift would need, multiplied by $v_0$. The logarithm is the delay caused by the back stress. It diverges as $L\to L_c$, so the edge approaches the critical length without reaching it in finite time.

**Explicit form.** Put $u=L-L_c$ and $u_0=L_0-L_c$. Equation (10) becomes $u+L_c\ln u=u_0+L_c\ln u_0-v_0t$. Division by $L_c$ and exponentiation give

$$\frac{u}{L_c}\,e^{u/L_c}=\frac{u_0}{L_c}\,e^{(u_0-v_0t)/L_c}.$$

The Lambert function $W$ is defined by $We^W=z$. Both sides are positive, so its real branch for $z>0$ applies:

$$L(t)=L_c\left[1+W\!\left(\frac{u_0}{L_c}\,e^{(u_0-v_0t)/L_c}\right)\right]. \tag{11}$$

**Early times.** The initial edge velocity is $v_i=v_0(1-L_c/L_0)$. Differentiating (8) once more gives $d^2L/dt^2=v_0L_cv_i/L_0^2$ at $t=0$. The displacement $d=L_0-L$ therefore begins as

$$d=v_it-\frac{v_0L_cv_i}{2L_0^2}\,t^2+\dots \tag{12}$$

The negative second term shows that the edge slows down: as the strip shortens, the same stress difference acts over a smaller length.

**Late times.** For $z\to0$, $W(z)/z\to1$. Hence

$$L-L_c\to(L_0-L_c)\,e^{(L_0-L_c-v_0t)/L_c}. \tag{13}$$

The remaining distance decays exponentially with the time constant $L_c/v_0$.

## Parameters from strips of several lengths

Let strips with different initial lengths be stressed together for the same time $t$. Each gives a displacement $d$. Equation (10) can be arranged as a straight-line law for the mean velocity. Define

$$L_m=L_c+\frac{d}{\ln\left[(L_0-L_c)/(L_0-d-L_c)\right]}. \tag{14}$$

Equation (10) then reads $v_0t=d+L_cd/(L_m-L_c)=d\,L_m/(L_m-L_c)$, or

$$\frac dt=v_0\left(1-\frac{L_c}{L_m}\right). \tag{15}$$

The reciprocal of $L_m-L_c$ is the average of $1/u$ over the interval crossed by the edge. Thus $L_m$ lies between the final and the initial length. Plotted against $1/L_m$, the mean velocity has the intercept $v_0$ and the slope $-v_0L_c$. For vanishing displacement $L_m$ becomes $L_0$.

Since $L_m$ itself contains $L_c$, it is convenient to eliminate $v_0$ first. For two strips, $a$ (short) and $b$ (long), define

$$g_i(z)=d_i+z\ln\frac{L_i-z}{L_i-d_i-z},\qquad i=a,b, \tag{16}$$

where $L_i$ is the initial length. Both strips have the same $v_0t$, so $L_c$ is a root of $G(z)=g_a(z)-g_b(z)$.

Suppose the readings satisfy $L_a<L_b$, $d_a<d_b$ and $d_a/L_a>d_b/L_b$. Then there is one root, and one only, in $0<z<L_a-d_a$:

- At $z=0$, $G=d_a-d_b<0$.
- The assumed inequalities give $L_a-d_a<L_b-d_b$. As $z\to L_a-d_a$, $g_a$ diverges to $+\infty$ while $g_b$ stays finite, so $G\to+\infty$.
- The derivative of each function is

$$g_i'(z)=\ln\left(1+\frac{d_i}{L_i-d_i-z}\right)+\frac{z}{L_i-z}\,\frac{d_i}{L_i-d_i-z}. \tag{17}$$

The ratio $d_i/(L_i-d_i-z)$ is larger for strip $a$. Cross-multiplication turns this claim into $d_aL_b-d_bL_a+(d_b-d_a)z>0$, which holds by assumption. The factor $z/(L_i-z)$ is also at least as large for strip $a$. Hence $G'>0$, and the root is unique.

With $L_c$ known, $v_0=g_a(L_c)/t$. Further strips test the law.

The two fitted parameters determine

$$DZ^*=\frac{v_0kT}{e\rho j},\qquad \frac{\Omega\sigma_c}{Z^*}=e\rho jL_c,\qquad v_0L_c=\frac{D\Omega\sigma_c}{kT}. \tag{18}$$

The third relation follows from the first two. At given $\Omega$, replacing $(D,Z^*,\sigma_c)$ by $(\lambda D,Z^*/\lambda,\sigma_c/\lambda)$ leaves $v_0$ and $L_c$ unchanged for every $\lambda>0$. Edge displacements at one temperature therefore do not determine $D$, $Z^*$ and $\sigma_c$ separately.

## Lifetime to a prescribed displacement

Let failure be defined by a displacement $d_f$. Equation (10) gives

$$t_f=\frac1{v_0}\left[d_f+L_c\ln\frac{L_0-L_c}{L_0-d_f-L_c}\right],\qquad L_0>L_c+d_f. \tag{19}$$

If $L_0\le L_c+d_f$, the displacement $d_f$ is not reached in finite time.

The local current exponent is $n=-\partial\ln t_f/\partial\ln j$, taken at constant $T,D,\rho,Z^*$ and $\sigma_c$. Write $t_f$ as the integral of $L/[v_0(L-L_c)]$ over the lengths crossed. Since $v_0\propto j$ and $L_c\propto1/j$, the denominator $v_0(L-L_c)$ is proportional to $jL-(jL)_c$. Applying $-j\,\partial/\partial j$ multiplies the integrand by $L/(L-L_c)$. Therefore

$$n=\frac{1}{v_0t_f}\int_{L_0-d_f}^{L_0}\frac{L^2}{(L-L_c)^2}\,dL. \tag{20}$$

With $u_f=L_0-d_f-L_c$ and $L^2/(L-L_c)^2=1+2L_c/u+L_c^2/u^2$, the integral gives

$$n=\frac{1}{v_0t_f}\left[d_f+2L_c\ln\frac{u_0}{u_f}+L_c^2\left(\frac1{u_f}-\frac1{u_0}\right)\right]. \tag{21}$$

The extra factor $L/(L-L_c)$ exceeds 1 throughout the interval, so $n>1$ for every finite strip with $L_c>0$.

## Numerical illustration: aluminium strips on TiN

Four strips carry 10⁶ A/cm² at 573 K. At the start of timing their lengths are 20, 50, 100 and 200 µm. After 10 h the given displacement readings are 4.0, 8.1, 9.2 and 9.9 µm, each with an uncertainty of 0.2 µm.

**Fit.** The shortest and the longest strip satisfy the inequalities required for a unique root. Solving $G(L_c)=0$ for this pair gives $L_c=$ 11.0 µm, and then $v_0=$ 1.05 µm/h. The critical product is $(jL)_c=$ 1100 A/cm.

If $L_m$ were replaced by $L_0$ in (15), the same two readings would give 12.4 µm for the critical length. The shortening of the strips during the test would thus appear as a larger $L_c$.

**Test and prediction.** Equation (11) supplies the calculated displacements below. The two middle strips were not used in the fit, and their readings agree with the calculation within the stated uncertainty. The last two columns follow from (19) and (21) for a chosen failure displacement of 6 µm.

| $L_0$ (µm) | read $d$ (µm) | calculated $d$ (µm) | $t_f$ (h) | $n$ |
|---:|---:|---:|---:|---:|
| 20 | 4.0 | 4.00 | 17.3 | 3.17 |
| 50 | 8.1 | 7.97 | 7.47 | 1.31 |
| 100 | 9.2 | 9.28 | 6.45 | 1.13 |
| 200 | 9.9 | 9.90 | 6.06 | 1.06 |

The shortest strip has the longest lifetime and the largest current exponent, because its length comes closest to $L_c$.

**Model parameters and consistency.** Take an assumed resistivity of 6 × 10⁻⁸ Ω m. The first relation in (18) gives $DZ^*=$ 2.40 × 10⁻¹⁴ m²/s. With an assumed $Z^*=$ 4 and an assumed atomic volume of 0.017 nm³, the model has $D=$ 6.00 × 10⁻¹⁵ m²/s and $\sigma_c=$ 249 MPa.

For a cubic crystal, equal normal strains $\epsilon$ produce the normal stress $(C_{11}+2C_{12})\epsilon$ and the volume strain $3\epsilon$. Hence $B=(C_{11}+2C_{12})/3$. The compiled room-temperature values for aluminium listed by Blaschke, $C_{11}=$ 106.75 GPa and $C_{12}=$ 60.41 GPa, give $B=$ 75.9 GPa. This value is assumed to hold in the model at the test temperature.

The relative flux difference from (6) is then $\sigma_c/2B=$ 0.00164. For the longest strip, (7) gives $\tau=$ 1.15 h. Let timing begin 6 h after the anode stress has reached its threshold. At fixed length, the slowest deviation from the linear profile has by then decayed to the fraction 0.00546 of its initial amplitude.